# Thermal runaway of a radiating wafer under fixed illumination: verification in Python

```python
# RESULT UNDER TEST
# A wafer under fixed irradiance I, radiating from two faces into cold black
# surroundings, has a steady state that is unstable when a > 4 + e, where
#   a = dln(absorptance)/dlnT,  e = dln(total hemispherical emissivity)/dlnT.
# Small displacements grow at the rate P*(a - 4 - e)/(C*T), with P the absorbed
# power per area and C the heat capacity per area.
# Spectral form: 4 + e = m + w, m = emission-weighted slope of the spectral
# emissivity, w = emission-weighted mean of x/(1-exp(-x)), x = hc/(lambda k T).
# Units: cm, s, W, K, eV; wavelengths in um. Material parameters are round model
# values loosely based on a lightly doped silicon wafer. The growth rates and
# fold temperatures belong to this model and are not predictions for silicon.
from functools import lru_cache
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jnp_zeros

SB = sc.sigma * 1e-4                       # W/cm2/K4
K_EV = sc.k / sc.e                         # eV/K
HC_EV_UM = sc.h * sc.c / sc.e * 1e6        # eV um
C2_UM_K = sc.h * sc.c / sc.k * 1e6         # um K

T0 = 800.0               # steady temperature under study, K
LAMP_UM = 1.5            # lamp wavelength, um
THICK = 0.0775           # wafer thickness, cm
RADIUS = 15.0            # wafer radius, cm
INDEX = 3.4              # refractive index
CROSS = 2e-17            # carrier-pair absorption cross-section at lamp, cm2
DOPING = 1e15            # net dopant density, cm-3
BAND_DENSITY = 2e19      # geometric mean band-edge density at 300 K, cm-3
GAP0, GAP_SLOPE = 1.2, 3e-4   # gap = GAP0 - GAP_SLOPE*T, eV and eV/K
HEAT_VOL = 2.1           # volumetric heat capacity at 800 K, J/cm3/K
HEAT_SLOPE = 1.5e-4      # its relative slope, 1/K
CONDUCT = 0.4            # thermal conductivity at 800 K, W/cm/K

# Sizes used only to estimate neglected effects
LATTICE_ABS = 2.0        # lattice absorption beyond about 6 um, 1/cm
BAND_ABS = 7e3           # phonon-assisted band absorption strength, 1/cm/eV2
PHONON = 0.06            # phonon energy, eV
WALL_RETURN = 0.5        # fraction of light returned by reflecting walls
GAS_H = 1e-3             # gas heat transfer coefficient per face, W/cm2/K
ROOM = 300.0             # surroundings and gas temperature, K

nodes, weights = np.polynomial.legendre.leggauss(300)
X = 20 * (nodes + 1)                       # hc/(lambda k T)
PLANCK_W = 20 * weights * 15 / np.pi**4 * X**3 / np.expm1(X)
nodes, weights = np.polynomial.legendre.leggauss(10)
MU = 0.5 * (nodes + 1)                     # cosine of emission angle
MU_W = weights * MU                        # weight 2*mu*dmu


def intrinsic(T):
    gap = GAP0 - GAP_SLOPE * T
    return BAND_DENSITY * (T / 300)**1.5 * np.exp(-gap / (2 * K_EV * T))


def carriers(T):
    """Half the sum of electron and hole densities."""
    return np.sqrt(DOPING**2 / 4 + intrinsic(T)**2)


def absorption(lam, T, extra=""):
    alpha = CROSS * (lam / LAMP_UM)**2 * carriers(T)
    if "scatter" in extra:
        alpha = alpha * T / T0
    if "lattice" in extra:
        alpha = alpha + LATTICE_ABS / (1 + np.exp((6 - lam) / 0.5))
    if "band" in extra:
        over = HC_EV_UM / lam - (GAP0 - GAP_SLOPE * T)
        y = PHONON / (K_EV * T)
        alpha = alpha + BAND_ABS * (
            np.maximum(over + PHONON, 0)**2 / np.expm1(y)
            + np.maximum(over - PHONON, 0)**2 / (-np.expm1(-y)))
    return alpha


def slab(alpha, mu):
    """Slab absorptance and its derivative with respect to ln(alpha)."""
    inner = np.sqrt(1 - (1 - mu**2) / INDEX**2)
    depth = alpha * THICK / inner
    tau = np.exp(-depth)
    r_s = ((mu - INDEX * inner) / (mu + INDEX * inner))**2
    r_p = ((INDEX * mu - inner) / (INDEX * mu + inner))**2
    value, slope = 0.0, 0.0
    for r in (r_s, r_p):
        value = value + 0.5 * (1 - r) * (-np.expm1(-depth)) / (1 - r * tau)
        slope = slope + 0.5 * (1 - r)**2 * depth * tau / (1 - r * tau)**2
    return value, slope


@lru_cache(maxsize=None)
def planck_mean(T, T_rad, extra=""):
    """Hemispherical absorptance at T for a black spectrum of T_rad."""
    lam = C2_UM_K / (X * T_rad)
    value = slab(absorption(lam, T, extra)[:, None], MU[None, :])[0]
    if "walls" in extra:
        value = value * (1 - WALL_RETURN) / (1 - WALL_RETURN * (1 - value))
    return float(PLANCK_W @ value @ MU_W)


@lru_cache(maxsize=None)
def lamp_absorptance(T, extra=""):
    value = slab(absorption(LAMP_UM, T, extra), 1.0)[0]
    if "walls" in extra:
        value = value / (1 - WALL_RETURN * (1 - value))
    return float(value)


def loss(T, extra=""):
    out = 2 * SB * planck_mean(T, T, extra) * T**4
    if "room" in extra:
        out -= 2 * SB * planck_mean(T, ROOM, extra) * ROOM**4
    if "gas" in extra:
        out += 2 * GAS_H * (T - ROOM)
    return out


def steady_irradiance(T, extra=""):
    return loss(T, extra) / lamp_absorptance(T, extra)


def heat_capacity(T):
    return THICK * HEAT_VOL * (1 + HEAT_SLOPE * (T - 800))


def log_slope(f, T, h=0.5):
    return T * (f(T + h) - f(T - h)) / (2 * h * f(T))


def analytic_slopes(T):
    """a, m and w from analytic derivatives, no temperature differences."""
    s = (intrinsic(T) / carriers(T))**2 * (1.5 + GAP0 / (2 * K_EV * T))
    value, slope = slab(absorption(LAMP_UM, T), 1.0)
    a = s * slope / value
    lam = C2_UM_K / (X * T)
    value, slope = slab(absorption(lam, T)[:, None], MU[None, :])
    total = PLANCK_W @ value @ MU_W
    m = s * (PLANCK_W @ slope @ MU_W) / total
    w = ((PLANCK_W * X / (-np.expm1(-X))) @ value @ MU_W) / total
    return float(a), float(m), float(w)


def predicted_rate(T):
    a, m, w = analytic_slopes(T)
    return loss(T) * (a - m - w) / (heat_capacity(T) * T)


def evolve(T_start, irradiance, t_end, tol=1e-10, events=None):
    def rhs(t, y):
        T = float(y[0])
        return [(lamp_absorptance(T) * irradiance - loss(T))
                / heat_capacity(T)]
    return solve_ivp(rhs, (0, t_end), [T_start], rtol=tol, atol=tol,
                     events=events)


def measured_rate(T, span, shift=0.1):
    irr = steady_irradiance(T)
    up = evolve(T + shift, irr, span).y[0, -1]
    down = evolve(T - shift, irr, span).y[0, -1]
    return np.log((up - down) / (2 * shift)) / span


def folds(extra=""):
    def slope(T):
        return np.log(steady_irradiance(T + 0.5, extra)
                      / steady_irradiance(T - 0.5, extra))
    grid = np.arange(320.0, 1401.0, 20.0)
    vals = [slope(float(T)) for T in grid]
    return [brentq(slope, float(grid[i]), float(grid[i + 1]), xtol=1e-6)
            for i in range(len(grid) - 1) if vals[i] * vals[i + 1] < 0]


def steady_states(irr, edges, low, extra=""):
    pts = [low, edges[0], edges[1], 1700.0]
    return [brentq(lambda T: steady_irradiance(T, extra) - irr,
                   pts[i], pts[i + 1], xtol=1e-8) for i in range(3)]


# Slab absorptance against an explicit sum over internal passes
alpha0 = absorption(LAMP_UM, T0)
refl = ((INDEX - 1) / (INDEX + 1))**2
power, absorbed = 1 - refl, 0.0
for _ in range(80):
    arriving = power * np.exp(-alpha0 * THICK)
    absorbed += power - arriving
    power = refl * arriving
assert abs(absorbed / lamp_absorptance(T0) - 1) < 1e-10

# Emitted power against direct quadrature of Planck's law over wavelength
log_lam = np.linspace(np.log(0.3), np.log(1000), 2500)
lam = np.exp(log_lam)
lam_m = lam * 1e-6
black = (2 * np.pi * sc.h * sc.c**2 / lam_m**5
         / np.expm1(C2_UM_K / (lam * T0))) * 1e-4
mu_mid = (np.arange(150) + 0.5) / 150
spectral = slab(absorption(lam, T0)[:, None], mu_mid[None, :])[0]
spectral = spectral @ (2 * mu_mid / 150)
direct = 2 * np.sum(black * spectral * lam_m) * (log_lam[1] - log_lam[0])
assert abs(direct / loss(T0) - 1) < 2e-4

# Analytic slopes against numerical temperature derivatives
a, m, w = analytic_slopes(T0)
a_num = log_slope(lamp_absorptance, T0)
e_num = log_slope(lambda T: planck_mean(T, T), T0)
m_num = log_slope(lambda T: planck_mean(T, T0), T0)
assert abs(a - a_num) < 1e-3
assert abs(m - m_num) < 1e-3
assert abs(m + w - 4 - e_num) < 1e-3
assert w > 1

# Ends of the unstable range against extrema of the irradiance curve
edges = folds()
assert len(edges) == 2


def criterion(T):
    a_T, m_T, w_T = analytic_slopes(T)
    return a_T - m_T - w_T


edge_low = brentq(criterion, edges[0] - 20, edges[0] + 20)
edge_high = brentq(criterion, edges[1] - 20, edges[1] + 20)
top = minimize_scalar(lambda T: -steady_irradiance(float(T)),
                      bounds=(edge_low - 40, edge_low + 40), method="bounded")
bottom = minimize_scalar(lambda T: steady_irradiance(float(T)),
                         bounds=(edge_high - 40, edge_high + 40),
                         method="bounded")
assert abs(top.x - edge_low) < 0.1
assert abs(bottom.x - edge_high) < 0.1

# Growth and decay in the nonlinear evolution against the formula
rates = []
for T in (500.0, edge_low - 15, edge_low + 15, T0,
          edge_high - 15, edge_high + 15, 1100.0):
    formula = predicted_rate(T)
    found = measured_rate(T, 0.3 / abs(formula))
    assert abs(found / formula - 1) < 2e-3, (T, found, formula)
    rates.append((T, found, formula))
assert [r[1] > 0 for r in rates] == [False, False, True, True, True,
                                     False, False]

# Runaway after displacements of one kelvin
irr0 = steady_irradiance(T0)
cold, middle, hot = steady_states(irr0, edges, 150.0)
assert abs(middle - T0) < 1e-4
rise = evolve(T0 + 1, irr0, 200.0, 1e-8, lambda t, y: y[0] - 1000.0)
fall = evolve(T0 - 1, irr0, 200.0, 1e-8)
assert abs(rise.y[0, -1] - hot) < 1.0
assert fall.y[0, -1] < T0 - 50

# Lateral modes: Jacobian of a nonlinear insulated strip
CELLS, LENGTH = 60, 30.0
width = LENGTH / CELLS


@lru_cache(maxsize=None)
def local_net(T):
    return lamp_absorptance(T) * irr0 - loss(T)


def strip_rhs(temps):
    between = 0.5 * (temps[1:] + temps[:-1])
    flux = CONDUCT * (800 / between)**1.3 * np.diff(temps) / width
    gain = np.diff(np.concatenate(([0.0], flux, [0.0]))) * THICK / width
    source = np.array([local_net(float(T)) for T in temps])
    return (gain + source) / heat_capacity(temps)


jac = np.zeros((CELLS, CELLS))
for j in range(CELLS):
    step = np.zeros(CELLS)
    step[j] = 0.01
    jac[:, j] = (strip_rhs(T0 + step) - strip_rhs(T0 - step)) / 0.02
strip_rates = np.sort(np.linalg.eigvals(jac).real)[::-1]
gamma = predicted_rate(T0)
diffusivity = CONDUCT * THICK / heat_capacity(T0)
assert abs(strip_rates[0] / gamma - 1) < 1e-3
for n in (1, 2, 3):
    damping = diffusivity * (n * np.pi / LENGTH)**2
    assert abs((strip_rates[0] - strip_rates[n]) / damping - 1) < 0.01

# First nonuniform disc mode: radial differences against the Bessel zero
q_disc = float(jnp_zeros(1, 1)[0]) / RADIUS
n_r = 200
dr = RADIUS / n_r
r_mid = (np.arange(n_r) + 0.5) * dr
radial = np.diag(1 / r_mid**2)
for i in range(n_r - 1):
    face = (i + 1) * dr
    radial[i, i] += face / (r_mid[i] * dr**2)
    radial[i, i + 1] -= face / (r_mid[i] * dr**2)
    radial[i + 1, i + 1] += face / (r_mid[i + 1] * dr**2)
    radial[i + 1, i] -= face / (r_mid[i + 1] * dr**2)
q_numeric = np.sqrt(np.min(np.linalg.eigvals(radial).real))
assert abs(q_numeric / q_disc - 1) < 1e-3
gamma_disc = gamma - diffusivity * q_disc**2


# Neglected effects, each with irradiance reset to keep T0 steady
def rate_with(extra):
    irr = steady_irradiance(T0, extra)

    def net(T):
        return lamp_absorptance(T, extra) * irr - loss(T, extra)
    return (net(T0 + 0.5) - net(T0 - 0.5)) / heat_capacity(T0)


full = "lattice band scatter room"
edges_full = folds(full)
assert len(edges_full) == 2
states_full = steady_states(irr0, edges_full, 300.5, full)
density_ratio = carriers(hot) / (BAND_DENSITY * (hot / 300)**1.5)

print(f"input: temperature {T0:.0f} K, lamp {LAMP_UM} um")
print(f"input: thickness {THICK*1e4:.0f} um, radius {RADIUS:.0f} cm")
print(f"input: index {INDEX}, doping {DOPING:.1e} cm-3")
print(f"input: cross-section at lamp {CROSS:.1e} cm2")
print(f"input: band-edge density at 300 K {BAND_DENSITY:.1e} cm-3")
print(f"input: gap {GAP0} eV - {GAP_SLOPE:.1e} eV/K * T")
print(f"input: heat capacity at 800 K {HEAT_VOL} J/cm3/K")
print(f"input: heat capacity relative slope {HEAT_SLOPE:.1e} 1/K")
print(f"input: conductivity at 800 K {CONDUCT} W/cm/K")
print(f"carrier density {carriers(T0):.3e} cm-3")
print(f"absorption coefficient at lamp {alpha0:.3f} 1/cm")
print(f"normal surface reflectance {refl:.4f}")
print(f"lamp absorptance A {lamp_absorptance(T0):.4f}")
print(f"total hemispherical emissivity {planck_mean(T0, T0):.4f}")
print(f"absorptance slope a {a:.3f}")
print(f"emissivity slope e {e_num:.3f}")
print(f"threshold 4+e {4+e_num:.3f}, excess a-4-e {a-4-e_num:.3f}")
print(f"spectral material slope m {m:.3f}, Planck part w {w:.3f}")
print(f"absorbed power P {loss(T0):.3f} W/cm2")
print(f"steady irradiance {irr0:.2f} W/cm2")
print(f"lamp power on wafer {irr0*np.pi*RADIUS**2/1000:.2f} kW")
print(f"heat capacity per area {heat_capacity(T0):.4f} J/cm2/K")
print(f"growth rate {gamma:.5f} 1/s, e-folding time {1/gamma:.2f} s")
for T, found, formula in rates:
    print(f"rate at {T:.1f} K: evolved {found:.6f}, formula {formula:.6f} 1/s")
print(f"lower fold {edge_low:.1f} K at {steady_irradiance(edge_low):.2f} W/cm2")
print(f"upper fold {edge_high:.1f} K at "
      f"{steady_irradiance(edge_high):.2f} W/cm2")
print(f"same irradiance: cold state {cold:.1f} K, hot state {hot:.1f} K")
print(f"start +1 K: reaches 1000 K after {rise.t_events[0][0]:.1f} s")
print(f"start +1 K: after 200 s {rise.y[0, -1]:.1f} K")
print(f"start -1 K: after 200 s {fall.y[0, -1]:.1f} K")
print(f"thermal diffusivity {diffusivity:.4f} cm2/s")
print(f"first nonuniform disc mode: q {q_disc:.4f} 1/cm")
print(f"first nonuniform disc mode: growth {gamma_disc:.5f} 1/s")
print(f"thickness temperature difference below "
      f"{loss(T0)*THICK/CONDUCT:.2f} K")
print(f"hot state: carrier/band-edge density {density_ratio:.4f}")
print(f"estimate inputs: lattice {LATTICE_ABS} 1/cm beyond about 6 um")
print(f"estimate inputs: band {BAND_ABS:.0f} 1/cm/eV2, phonon {PHONON} eV")
print(f"estimate inputs: gas {GAS_H*1e4:.0f} W/m2/K per face, room {ROOM:.0f} K")
print(f"estimate inputs: wall return fraction {WALL_RETURN}")
for name, key in (("lattice absorption", "lattice"),
                  ("band-to-band absorption", "band"),
                  ("cross-section proportional to T", "scatter"),
                  ("surroundings at 300 K", "room"),
                  ("gas cooling", "gas"),
                  ("reflecting walls", "walls"),
                  ("first four together", full)):
    print(f"growth with {name}: {rate_with(key):.5f} 1/s")
print(f"first four together: folds {edges_full[0]:.1f}, "
      f"{edges_full[1]:.1f} K")
print("first four together, original irradiance: states "
      + ", ".join(f"{T:.1f}" for T in states_full) + " K")
print("finished without a failed check")
```

Output:

```
input: temperature 800 K, lamp 1.5 um
input: thickness 775 um, radius 15 cm
input: index 3.4, doping 1.0e+15 cm-3
input: cross-section at lamp 2.0e-17 cm2
input: band-edge density at 300 K 2.0e+19 cm-3
input: gap 1.2 eV - 3.0e-04 eV/K * T
input: heat capacity at 800 K 2.1 J/cm3/K
input: heat capacity relative slope 1.5e-04 1/K
input: conductivity at 800 K 0.4 W/cm/K
carrier density 8.244e+16 cm-3
absorption coefficient at lamp 1.649 1/cm
normal surface reflectance 0.2975
lamp absorptance A 0.1142
total hemispherical emissivity 0.5284
absorptance slope a 9.103
emissivity slope e 2.160
threshold 4+e 6.160, excess a-4-e 2.943
spectral material slope m 2.686, Planck part w 3.473
absorbed power P 2.455 W/cm2
steady irradiance 21.50 W/cm2
lamp power on wafer 15.20 kW
heat capacity per area 0.1628 J/cm2/K
growth rate 0.05548 1/s, e-folding time 18.02 s
rate at 500.0 K: evolved -0.000895, formula -0.000895 1/s
rate at 534.8 K: evolved -0.000424, formula -0.000424 1/s
rate at 564.8 K: evolved 0.000595, formula 0.000595 1/s
rate at 800.0 K: evolved 0.055481, formula 0.055481 1/s
rate at 963.8 K: evolved 0.013689, formula 0.013689 1/s
rate at 993.8 K: evolved -0.015231, formula -0.015231 1/s
rate at 1100.0 K: evolved -0.154205, formula -0.154205 1/s
lower fold 549.8 K at 47.59 W/cm2
upper fold 978.8 K at 14.99 W/cm2
same irradiance: cold state 372.4 K, hot state 1176.3 K
start +1 K: reaches 1000 K after 79.9 s
start +1 K: after 200 s 1176.3 K
start -1 K: after 200 s 592.5 K
thermal diffusivity 0.1905 cm2/s
first nonuniform disc mode: q 0.1227 1/cm
first nonuniform disc mode: growth 0.05261 1/s
thickness temperature difference below 0.48 K
hot state: carrier/band-edge density 0.0153
estimate inputs: lattice 2.0 1/cm beyond about 6 um
estimate inputs: band 7000 1/cm/eV2, phonon 0.06 eV
estimate inputs: gas 10 W/m2/K per face, room 300 K
estimate inputs: wall return fraction 0.5
growth with lattice absorption: 0.05702 1/s
growth with band-to-band absorption: 0.05538 1/s
growth with cross-section proportional to T: 0.06734 1/s
growth with surroundings at 300 K: 0.05128 1/s
growth with gas cooling: 0.11311 1/s
growth with reflecting walls: 0.03090 1/s
growth with first four together: 0.06432 1/s
first four together: folds 507.5, 975.7 K
first four together, original irradiance: states 336.1, 795.0, 1181.9 K
finished without a failed check
```
